# Closing time of a buried AlAs disc under lateral oxidation

A thin layer of AlAs lies buried between layers that neither oxidize nor let oxidant through. Etching has exposed its edge. In hot steam the edge oxidizes, and the oxide grows sideways into the layer, fed by oxidant that diffuses through the oxide already formed. Two shapes are compared: a wide layer with one straight edge, and a disc of radius $R$ exposed all round its rim. The layer thickness, the temperature and the steam pressure are the same for both.

The model has these quantities and assumptions.

- $N$ is the number of oxidant molecules consumed per unit volume of layer.
- $C$ is the concentration of oxidant in the oxide, held at $C_0$ at the exposed edge.
- $D$ is the diffusivity of the oxidant in the oxide, taken as constant and isotropic.
- Nothing varies across the layer thickness, so the thickness cancels from every balance.
- Until part (f), the reaction at the front is so fast that $C=0$ there.
- Until part (g), the oxidant stored in the oxide is neglected beside the oxidant consumed, which requires $C_0/N\ll1$. The concentration profile is then the steady one for the momentary position of the front.

The numbers use $R=20$ µm and the round value $B=20$ µm²/min for the constant $B$ defined in part (a).

## (a) The straight front

**Find the time in which a straight front advances by $R$.**

Let $s$ be the depth of the front. In a steady state without sources the flux is the same at every depth, so $C$ falls linearly from $C_0$ to zero, and the flux towards the front is $DC_0/s$. In a time $dt$ the front converts a volume $ds$ per unit area, which consumes $N\,ds$ molecules. Hence

$$N\frac{ds}{dt}=\frac{DC_0}{s},\qquad s\,ds=\frac{DC_0}{N}\,dt .$$

Integration from $s=0$ at $t=0$ gives $s^2/2=DC_0t/N$. With

$$B=\frac{2DC_0}{N}$$

this is the parabolic law $s^2=Bt$, and the time for an advance by $R$ is

$$t_{\rm line}=\frac{R^2}{B}=\frac{NR^2}{2DC_0}.$$

For the example it is $400/20=20$ min. The front slows steadily, because its supply path grows while the need per unit advance stays the same.

## (b) The law of motion in the disc

**Let $a(t)$ be the radius of the part not yet oxidized. Find $-da/dt$, and compare it with the speed of a straight front at the same depth.**

In the oxide, $a<r<R$, the same flow crosses every ring. The ring's length is proportional to $r$, so $r\,\partial C/\partial r$ does not depend on $r$. Calling this constant $A$ and integrating from the front, where $C=0$, gives $C=A\ln(r/a)$. The rim condition $C(R)=C_0$ fixes $A=C_0/\ln(R/a)$, so

$$C(r)=C_0\,\frac{\ln(r/a)}{\ln(R/a)} .$$

The concentration rises outwards, so the oxidant flows inwards. The size of its flux at the front is $D\,\partial C/\partial r=DC_0/[a\ln(R/a)]$. The front moves inwards, so $-da/dt$ is positive, and the balance reads

$$-\frac{da}{dt}=\frac{DC_0}{N\,a\ln(R/a)}=\frac{B}{2a\ln(R/a)} .$$

A straight front at the same depth $s=R-a$ has the speed $B/[2(R-a)]$. Since $\ln x\le x-1$, with equality at $x=1$,

$$a\ln\frac Ra\le a\left(\frac Ra-1\right)=R-a .$$

At equal depth the front in the disc is therefore the faster one. It is shorter than the rim that feeds it, so the flow is concentrated on it.

## (c) The closing time

**Integrate the law of motion, find when the disc closes, and compare the result with part (a).**

Separating the variables, and writing $x$ for the running radius, gives

$$t(a)=\frac2B\int_a^R x\ln\frac Rx\,dx .$$

The derivative of $\ln(R/x)$ is $-1/x$, so integration by parts yields

$$\int_a^R x\ln\frac Rx\,dx=\left[\frac{x^2}{2}\ln\frac Rx\right]_a^R+\int_a^R\frac x2\,dx
=-\frac{a^2}{2}\ln\frac Ra+\frac{R^2-a^2}{4}.$$

Therefore

$$t(a)=\frac{R^2-a^2-2a^2\ln(R/a)}{2B}.$$

As $a\to0$, the term $a^2\ln(R/a)$ vanishes, and the disc closes at

$$t_{\rm disc}=\frac{R^2}{2B}=\frac{NR^2}{4DC_0}=\frac12\,t_{\rm line}.$$

In the example this is $400/40=10$ min, against 20 min for the straight front.

The factor one half belongs to the complete advance. For a small depth $s$, put $x=R-u$ and expand:

$$x\ln\frac Rx=(R-u)\left(\frac uR+\frac{u^2}{2R^2}+\dots\right)=u-\frac{u^2}{2R}+\dots$$

Integration from $u=0$ to $s$ and multiplication by $2/B$ give

$$t\simeq\frac{s^2}{B}\left(1-\frac{s}{3R}\right).$$

A shallow front hardly notices that the rim is curved. At depth $R/2$ the full formula gives 4.03 min for the disc, against 5 min for the straight front, a ratio of 0.81. Most of the gain comes later.

## (d) Where the factor comes from

**Derive the closing time again without using the speed of the front, and extend it to a sphere.**

Consider a ring of radius $r$ inside the disc. By the time of closing, $T$, all the oxidant consumed inside it has crossed it. For unit thickness the material inside needs $N\pi r^2$ molecules, and the ring has the area $2\pi r$. The flux through the ring, summed over time, is therefore

$$D\int_0^T\frac{\partial C}{\partial r}\,dt=\frac{N\pi r^2}{2\pi r}=\frac{Nr}{2}.$$

Here $C$ is set to zero wherever the layer is still unoxidized. Now integrate over $r$ from the centre to the rim. On the left, the integral of $\partial C/\partial r$ is $C(R,t)-C(0,t)$. The first term is $C_0$, and the second is zero until the moment of closing. Hence

$$DC_0T=\int_0^R\frac{Nr}{2}\,dr=\frac{NR^2}{4},$$

in agreement with part (c).

For a straight front that still has a distance $r$ to go, the material ahead needs $Nr$ molecules per unit area, in place of $Nr/2$. At each distance from the end point, the disc has to pass half as much oxidant through each unit of area. The time-integrated concentration drop is halved with it, and since $C_0$ is fixed, so is the time.

A sphere fed over its whole surface has the volume $4\pi r^3/3$ inside the area $4\pi r^2$, so the need is $Nr/3$. In $d=1,2,3$ dimensions the same integration gives

$$T=\frac{NR^2}{2d\,DC_0}=\frac{R^2}{dB}.$$

As a test, the steady diffusion problem was solved on a discrete grid, without the logarithmic profile, and the resulting front speeds were integrated. The closing times of disc and sphere, relative to the straight front, came out as 0.5 and 0.3333.

## (e) How the front moves towards the centre

**Find where the front in the disc is slowest. What does this mean for stopping at an aperture of radius 2.5 µm?**

The speed is smallest where $f(a)=a\ln(R/a)$ is largest. Its derivative is

$$f'(a)=\ln\frac Ra-1 ,$$

which is positive for $a<R/e$ and negative for $a>R/e$. The maximum thus lies at $a=R/e$, where $f=R/e$, and the lowest speed is

$$\left(-\frac{da}{dt}\right)_{\min}=\frac{eB}{2R}.$$

For the example the radius is 7.36 µm and the speed 1.36 µm/min. Outside this radius the front slows, because the supply path lengthens. Inside it the front accelerates, because the shrinking perimeter matters more than the further lengthening of the path.

The aperture of radius 2.5 µm is reached after 9.19 min. The remaining 2.5 µm would take 0.81 min, and the front passes the aperture at 1.92 µm/min, faster than at its slowest point. A straight front at the same depth of 17.5 µm would move at only $20/(2\times17.5)=0.57$ µm/min. In the diffusion limit, a given error in the stopping time thus costs more than three times as much length in the disc.

At the centre the calculated speed diverges. No reaction can keep up with that, so the assumption $C=0$ at the front must fail before the disc closes.

## (f) A finite reaction speed

**Let the front consume oxidant at the rate $kC_i$ per unit area, where $C_i$ is the concentration at the front. Find the new closing time and the new ratio.**

With $C_i$ at the front, the concentration drop across the oxide is $C_0-C_i$. Let $q$ be the flux at the front. Diffusion and reaction carry the same flux:

$$q=\frac{D(C_0-C_i)}{a\ln(R/a)}=kC_i .$$

The second equality gives $C_i=q/k$. The first gives $C_0-C_i=q\,a\ln(R/a)/D$. Their sum is

$$C_0=q\left[\frac1k+\frac{a\ln(R/a)}{D}\right].$$

Now insert $q=N(-da/dt)$, divide by $C_0(-da/dt)$, and define $v=kC_0/N$, the speed of a front limited by reaction alone. With $N/(DC_0)=2/B$,

$$-\frac{dt}{da}=\frac1v+\frac{2a\ln(R/a)}{B}.$$

The times per unit advance add. The second term integrates as in part (c), and the first gives $R/v$. For the straight front the second term is $2s/B$. Hence

$$t_{\rm disc}=\frac Rv+\frac{R^2}{2B},\qquad t_{\rm line}=\frac Rv+\frac{R^2}{B}.$$

The reaction term is not halved, since a unit length of front needs the time $1/v$ per unit advance whatever the shape. With $y=Rv/B$, multiplying both times by $v/R$ gives

$$\frac{t_{\rm disc}}{t_{\rm line}}=\frac{1+y/2}{1+y}=\frac12+\frac{1}{2(1+y)} .$$

The ratio tends to $1/2$ for large $y$, the diffusion limit, and to 1 for small $y$, the reaction limit. Since $y$ grows with $R$, a small disc departs more from the half than a large one of the same material.

Take $v=5$ µm/min. Then $R/v=4$ min, the disc closes in $4+10=14$ min, and the straight front needs $4+20=24$ min. The ratio is 0.58. It comes down to 0.525, which is 5% above one half, at a disc radius of 76 µm if $B$ and $v$ stay the same.

The diffusion-only speed equals $v$ where $a\ln(R/a)=B/(2v)=2$ µm. This happens at $a=17.9$ µm and again at $a=0.56$ µm. Between these radii diffusion takes the larger share of the time per unit advance; near the rim and near the centre the reaction does. The divergence at the centre is gone, since the speed there tends to $v$. At the aperture of 2.5 µm the speed falls from 1.92 to 1.39 µm/min.

## (g) Oxidant stored in the oxide

**Return to a fast reaction, but keep the oxidant that is dissolved in the oxide. How far can it shift the two times?**

The profile now obeys the full diffusion equation, and the count of part (d) needs one more term. The oxidant that has crossed the ring $r$ by the time $T$ has either reacted or is still dissolved inside it. Per unit thickness, and after division by $2\pi r$,

$$D\int_0^T\frac{\partial C}{\partial r}\,dt=\frac{Nr}{2}+\frac1r\int_0^r C(r',T)\,r'\,dr' .$$

Integrate over $r$ from 0 to $R$. The left side is again $DC_0T$. In the last term, exchange the order of integration: a given $r'$ contributes for all $r$ from $r'$ to $R$, and $\int_{r'}^R dr/r=\ln(R/r')$. Thus

$$DC_0T=\frac{NR^2}{4}+\int_0^R C(r,T)\,r\ln\frac Rr\,dr .$$

The oxide starts with no oxidant, is fed at $C_0$ and has no inner source, so $0\le C\le C_0$. The integral in part (c), taken from $a=0$, gives $\int_0^R r\ln(R/r)\,dr=R^2/4$. The added term therefore lies between 0 and $C_0R^2/4$, and

$$\frac{R^2}{2B}\le t_{\rm disc}\le\frac{R^2}{2B}\left(1+\frac{C_0}{N}\right).$$

For the straight front, the same count at depth $x$ gives $N(R-x)+\int_x^R C\,dx'$. Integration over $x$ leads to

$$DC_0T=\frac{NR^2}{2}+\int_0^R C\,x\,dx ,$$

where the last term is at most $C_0R^2/2$. The relative bounds are the same, so the ratio of the two times lies between $\tfrac12/(1+C_0/N)$ and $\tfrac12(1+C_0/N)$.

A time-dependent calculation on a fixed grid, with no assumed law for the front speed, was made for the deliberately large value $C_0/N=0.2$. Relative to the times without storage, the straight front was late by 6.5%, as in the similarity solution of the same problem, and the disc by 12.7%. Both lie within the bound of 20%. The ratio became 0.53.

The formulas show what sets these delays: each is $C_0/N$ times a weighted mean of $C/C_0$ at the end. For the straight front, a linear profile gives the mean $(1/6)/(1/2)=1/3$, hence a delay near 6.7%. For the disc, the calculated delay corresponds to a mean of $0.1269/0.2\approx0.63$. This value belongs to $C_0/N=0.2$; the mean is larger when $C_0/N$ is smaller. The oxide of a closing disc is fuller, because a tiny front draws little total flow, and the concentration behind it keeps rising until the disc closes.

## (h) The real process

**Are the parameters reasonable for wet oxidation of AlAs, and how much do the neglected effects matter?**

Oxidation of this kind forms current apertures in vertical-cavity lasers, usually at temperatures somewhat above 400 °C; the example assumes 700 K. With $v$ included, the straight front of the example averages $20/24=0.8$ µm/min, a plausible order of magnitude for the process. The values of $B$ and $v$ are round model values, not data for a particular layer. Real rates depend strongly on temperature, layer thickness and any gallium in the layer. Devices also stop at an aperture and do not close the disc.

One assumption that is easily broken is pure diffusion control. With the chosen $v$, the ratio moves from 0.50 to 0.58. Oxidation depths that grow nearly in proportion to time, which are well known for this process, point to a smaller $y$. At $y=1$ the ratio is already 0.75. By part (f), a straight front at depth $R$ moves at $1/(1+2y)$ of its initial speed. If the speed has hardly dropped there, then $y\ll1$ and the ratio is close to 1. A drop to one half already means $y=0.5$ and a ratio of 0.83. These ratios assume that the term linear in depth comes from the reaction at the front. Slow transfer of oxidant across the exposed edge, at the rate $h\,[C_0-C(R)]$ per unit area, gives a straight front the same law with $v=hC_0/N$. In the disc, however, a rim of length $2\pi R$ then feeds a front of length $2\pi a$, so the term $1/v$ becomes $a/(Rv)$. It integrates to $R/(2v)$, and the ratio is one half for any $y$. The growth law of a straight front alone does not tell the two cases apart.

The half also belongs to complete closing. In the diffusion limit the disc reaches the aperture of 2.5 µm after 9.19 min, while a straight front needs $17.5^2/20=15.3$ min for the same depth, a ratio of 0.60. An oxidation time for an aperture of radius $a$ should therefore be estimated from $t(a)$ of part (c) plus $(R-a)/v$, with $B$ and $v$ taken from the measured growth law. This holds when the linear term belongs to the reaction at the front. If it belongs to transfer at the exposed edge, $(R^2-a^2)/(2Rv)$ replaces $(R-a)/v$, and the aperture of the example is reached after 11.2 min instead of 12.7 min.

Storage is a much smaller matter. In the overall reaction

$$2\,{\rm AlAs}+3\,{\rm H_2O}\to{\rm Al_2O_3}+2\,{\rm AsH_3}$$

each Al atom takes 1.5 water molecules. (If the arsenic is oxidized to ${\rm As_2O_3}$ as well, it takes 3, which doubles $N$ and halves $C_0/N$.) A cubic cell with an edge of about 0.57 nm holds four Al atoms, so

$$N\approx\frac{1.5\times4}{(0.57\times10^{-7}\,{\rm cm})^3}\approx3\times10^{22}\ {\rm cm^{-3}} .$$

If the oxidant in the oxide is as dense as steam at 400 Torr and 700 K, then $C_0=5.5\times10^{18}$ cm⁻³ and $C_0/N\approx2\times10^{-4}$. Even a hundredfold larger content, as an allowance for adsorption, would keep the delay to about 2% at most, at the same $B$.

Crystal directions can oxidize at different speeds, which makes the front non-circular. That problem is not solved here. As a measure of scale, lowering $v$ by 20% in all directions lengthens the closing time from 14 to 15 min.

Temperature matters more for the aperture than for the ratio. With a rough activation energy of 1 eV for both $B$ and $v$, an error of 1 K changes both rates by 2.4% and leaves $y$, and so the ratio, unchanged. The aperture, however, is reached after $9.19+17.5/5=12.7$ min. A change of 2.4% in this time is 0.30 min, and at 1.39 µm/min it shifts the aperture radius by about 0.4 µm if the oxidation time is held fixed.

Shrinkage of the oxide, stress and the escape of arsenic products are not treated separately. If they change $D$ or $k$ as the oxide grows, constant $B$ and $v$ no longer describe the process, and the closing time must be found from the altered law of motion. The numerical output below lists the values used here, some of them with more digits.

## Numbers as computed

```
INPUTS (round model values, rough AlAs regime)
Disc radius R: 20 um
Parabolic constant B: 20 um^2/min
Reaction-limited speed v: 5 um/min
Aperture radius: 2.5 um
Temperature: 700 K
Steam pressure: 400 Torr
Rough lattice constant: 0.566 nm
Rough activation energy: 1 eV
DIFFUSION LIMIT
Straight front, advance R: 20 min
Disc closing: 10 min
Disc/line ratio, discrete steady problem: 0.5
Sphere/line ratio, discrete steady problem: 0.3333
Straight front, advance R/2: 5 min
Disc, front at R/2: 4.034 min
Disc, aperture reached: 9.194 min
Time left from aperture to closing: 0.8061 min
Radius of slowest front, numerical: 7.36 um
Slowest front speed, numerical: 1.359 um/min
Speed at aperture: 1.924 um/min
FINITE REACTION SPEED
Added reaction time R/v: 4 min
Straight front with reaction: 24 min
Disc closing with reaction: 14 min
Disc/line ratio with reaction: 0.5833
Speed at aperture with reaction: 1.389 um/min
Outer radius where diffusion-only speed = v: 17.88 um
Inner radius where diffusion-only speed = v: 0.5591 um
Disc radius for ratio 5% above half: 76 um
STORED OXIDANT AND OTHER NEGLECTED EFFECTS
Oxidant demand N: 3.31e+22 cm^-3
Steam-gas estimate of C0: 5.52e+18 cm^-3
Storage C0/N: 0.000167
Storage with 100-fold adsorption: 0.0167
Diffusivity implied by B: 9.99e-06 cm^2/s
Test storage C0/N: 0.2
Test excess time, straight: 6.46 %
Same excess, similarity solution: 6.5 %
Test excess time, disc: 12.7 %
Test disc/line ratio with storage: 0.529
Disc closing if v is 20% lower: 15 min
Rate change for 1 K: 2.39 %
```
